\section*{Choosing the Smoothing When Inverting Constant-Photocurrent Spectra of Amorphous Silicon}

\section{The setting and its effect}

Recovering a density of states from a noisy integrated spectrum, without assuming its shape, needs a smoothing setting. Here it is the allowed curvature $\kappa$ of the logarithm of the density. Let $D(x)$ be the density of occupied states at depth $x>0$ below the conduction-band edge, and $\alpha(E)$ the absorption coefficient at photon energy $E$. For a parabolic conduction band and a constant momentum matrix element,
\begin{align}
F(E)\equiv E\,\alpha(E)&=C\int_0^E D(x)\sqrt{E-x}\,dx, \label{forward}\\
D(x)&=\frac{2}{\pi C}\int_0^x\frac{F''(E)}{\sqrt{x-E}}\,dE. \label{inverse}
\end{align}
The inverse is exact for noise-free data and any $D$ that stays bounded near $x=0$, but it amplifies noise. The usable estimate writes $y=\ln D$ and minimizes
\begin{equation}
\Phi(y)=\sum_i\left[\frac{\ln F_i^{\rm data}-\ln F_i(y)}{r}\right]^2+\sum_j\left(\frac{y''_j}{\kappa}\right)^2, \label{phi}
\end{equation}
where $r$ is the relative noise of $\alpha$. A small $\kappa$ forces $\ln D$ towards a straight line; a large one lets noise through. In the example below, 2\,\% noise leaves the density between 0.80 and 1.25\,eV uncertain by about 1\,\%, while the density close to the true minimum between defect peak and valence tail comes out some 16--18\,\% too high.

What is recovered is all occupied states, valence tail included. A separate calibration must supply $C$; an error in $C$ changes $D$ in inverse proportion.

\section{From the transition rate to the integral}

Keeping the photocurrent constant during the scan is meant to fix the lifetime and occupation of the carriers, so that the photon flux needed measures $1/\alpha$. We assume that this holds and that only electrons excited into the conduction band contribute.

Light of angular frequency $\omega$ and vector-potential amplitude $A_0$ couples through $(e/m)\mathbf A\cdot\mathbf p$. By the golden rule the transition rate per volume is $W\propto A_0^2|p|^2J$, where $J=\int D(x)\,g(E-x)\,dx$ counts pairs of initial and final states. The intensity is $I\propto\omega^2A_0^2$ at constant refractive index. Each transition removes $\hbar\omega=E$, hence
\begin{equation}
\alpha=\frac{\hbar\omega W}{I}\propto\frac{|p|^2J}{E}.
\end{equation}
With constant $|p|^2$ and $g(\varepsilon)\propto\sqrt\varepsilon$ this is Eq.~(\ref{forward}). The phrase ``constant matrix element'' must say which element: for a local potential $|p|=m\omega|x_{if}|$, with $x_{if}$ the position matrix element, so a constant dipole element gives $\alpha\propto EJ$ instead.

\section{The exact inverse}

Differentiate Eq.~(\ref{forward}). The boundary term contains $\sqrt{E-E}=0$, so
\begin{equation}
F'(E)=\frac C2\int_0^E\frac{D(x)}{\sqrt{E-x}}\,dx .
\end{equation}
This is an Abel equation. Apply the same kernel again and exchange the order of integration:
\begin{align}
G(z)&\equiv\int_0^z\frac{F'(E)}{\sqrt{z-E}}\,dE\nonumber\\
&=\frac C2\int_0^z D(x)\left[\int_x^z\frac{dE}{\sqrt{(z-E)(E-x)}}\right]dx .
\end{align}
Put $E=x+(z-x)\sin^2\theta$. Then $dE=2(z-x)\sin\theta\cos\theta\,d\theta$, the root equals $(z-x)\sin\theta\cos\theta$, and the bracket is $\int_0^{\pi/2}2\,d\theta=\pi$. Therefore
\begin{equation}
\int_0^zD(x)\,dx=\frac{2}{\pi C}\,G(z). \label{cumulative}
\end{equation}
To differentiate $G$, substitute $u=z-E$:
\begin{equation}
G'(z)=\frac{d}{dz}\int_0^z\frac{F'(z-u)}{\sqrt u}\,du
=\frac{F'(0)}{\sqrt z}+\int_0^z\frac{F''(z-u)}{\sqrt u}\,du .
\end{equation}
If $D\le D_{\max}$ near $x=0$, then $F'(E)\le CD_{\max}\sqrt E$ there, so $F'(0)=0$ and Eq.~(\ref{inverse}) follows. States down to depth $x$ need data only up to $E=x$. Applied to the example's distribution at four depths from 1.00 to 1.40\,eV, the inverse returned $D$ with a largest relative error of $4\times10^{-5}$.

Two limits help in reading spectra. A single level, $D=N\delta(x-x_0)$, gives a threshold $F=CN\sqrt{E-x_0}$. An exponential tail, $D\propto e^{x/E_0}$ with $E\gg E_0$, gives with $u=E-x$
\begin{equation}
F(E)=C\,D(E)\int_0^\infty\sqrt u\,e^{-u/E_0}du=\frac{\sqrt\pi}{2}\,C\,E_0^{3/2}D(E), \label{tail}
\end{equation}
so the logarithmic slope of the tail is also that of $F$.

\section{Why smoothing is needed}

Take $D$ constant in cells of width $h$ and read $F$ at their upper edges. Integrating the square root over each cell gives
\begin{equation}
F_i=\tfrac23Ch^{3/2}\sum_{k\ge0}a_kD_{i-k},\qquad a_k=(k+1)^{3/2}-k^{3/2}.
\end{equation}
The $a_k$ do not contain $h$, so neither do the coefficients $b_k$ of the inverse relation
\begin{equation}
D_i=\frac{3}{2Ch^{3/2}}\sum_k b_kF_{i-k}.
\end{equation}
Independent errors $rF$ then give $D$ an error proportional to $rh^{-3/2}$, once $h$ is small enough for $F$ to vary little over the first few terms. The computed exponent on fine grids is 1.51. A finer energy grid with the same noise per point therefore makes direct inversion worse.

Straight-line interpolation of $D$, fitted exactly at each point, is no cure. A triangular basis function has a second derivative made of three spikes, and $\sqrt u$ integrated twice is $\tfrac4{15}u^{5/2}$. The weights for $k\ge1$ are thus
\begin{equation}
\tfrac4{15}h^{3/2}\left[(k+1)^{5/2}-2k^{5/2}+(k-1)^{5/2}\right],
\end{equation}
with the last term absent for $k=0$. Multiplying by $z^k$ and summing gives $\tfrac4{15}h^{3/2}(1-z)^2\sum_{n\ge1}n^{5/2}z^{n-1}$. The inverse has the reciprocal of this series. A zero at $z_0=-0.481$ lies inside the unit circle, so the inverse coefficients alternate in sign and grow by $1/|z_0|=2.08$ per step, as direct substitution confirms. Ten steps multiply an error by about 1500. In Eq.~(\ref{phi}) it is $\ln D$ that is interpolated linearly between nodes, and the curvature term suppresses such an alternation.

\section{What the curvature setting does}

Using $\ln D$ keeps $D$ positive and lets one setting serve over several decades. An exponential tail has $y''=0$ and costs nothing; a Gaussian of width $\sigma$ has $y''=-1/\sigma^2$. On nodes of spacing $h$, $y''_j=(y_{j+1}-2y_j+y_{j-1})/h^2$.

Let $J_{ij}=\partial\ln F_i/\partial y_j$, let $\rho$ be the vector of differences $\ln F^{\rm data}-\ln F(y)$, and let $P$ be the matrix with $(Py)_j=y''_j/\kappa$. For a small step $\delta$,
\begin{equation}
\Phi\simeq\frac{|\rho-J\delta|^2}{r^2}+|P(y+\delta)|^2 .
\end{equation}
Setting the derivative with respect to $\delta$ to zero gives the Gauss--Newton step
\begin{equation}
H\delta=\frac{J^{T}\rho}{r^2}-P^{T}Py,\qquad H=\frac{J^{T}J}{r^2}+P^{T}P .
\end{equation}
The step is halved whenever $\Phi$ would rise.

The same linearization gives both errors of the result. Noise $\eta$ in $\ln F$, with covariance $r^2\mathbf 1$, shifts $y$ by $H^{-1}J^{T}\eta/r^2$. For noise-free data from a true $y_t$, a bias $b$ leaves $\rho=-Jb$, and stationarity reads $J^{T}Jb/r^2+P^{T}P(y_t+b)=0$. Hence
\begin{equation}
{\rm Cov}(y)=H^{-1}\frac{J^{T}J}{r^2}H^{-1},\qquad b=-H^{-1}P^{T}Py_t .
\end{equation}
The covariance says nothing about the bias. Away from the ends, $P^{T}Py_t$ is the fourth derivative of $y_t$ divided by $\kappa^2$, so the bias is driven by changes of curvature, as between a peak and a neighbouring tail. There an error bar from the covariance alone can be too small.

Multiplying $\Phi$ by $r^2$ shows that the minimum depends on the two settings through $r/\kappa$. To see the resolution, add a ripple of amplitude $a\ll1$ and wavenumber $q$ to $\ln D$, treating $D$ as locally constant. Replacing $1/E_0$ by $iq$ in the integral of Eq.~(\ref{tail}) gives a ripple in $\ln F$ of size $a(\sqrt\pi/2)q^{-3/2}CD/F$. Its curvature is $aq^2$. With equal spacing of data and nodes, the two terms of $\Phi$ weigh the ripple equally, and about half of it survives, when
\begin{equation}
q^{7/2}=\frac{\sqrt\pi}{2}\,\frac{\kappa}{r}\,\frac{CD}{F}. \label{resolution}
\end{equation}
The resolved wavelength $2\pi/q$ thus scales as $(r/\kappa)^{2/7}$ in this local estimate. Doubling $\kappa$ shortens it by a factor of only 1.22 (1.17--1.20 in the full linearized problem of the example below).

\section{How to choose it}

\begin{enumerate}
\item Determine $r$ from repeated scans. If it is wrong, the choice of $\kappa$ is wrong too.
\item Start with a small $\kappa$ and raise it until the first sum in Eq.~(\ref{phi}) is no larger than the number of data $M$, its expected value for the true spectrum. A fit absorbs some noise, so this rule leans towards too much smoothing: in the example below at 2\,\% noise it picks $\kappa\simeq80\,{\rm eV^{-2}}$ with an rms error of 0.09 in $\ln D$, while a fixed $\kappa$ near 230\,eV$^{-2}$ gives 0.06.
\item Set a ceiling. A spectrum with unusually large noise may reach $M$ only at a very large $\kappa$, if at all, and the result would then follow the noise.
\item If the node spacing changes from $h$ to $h'$ with the data unchanged, multiply $\kappa$ by $\sqrt{h/h'}$. The penalty is a sum over nodes, approximately $(1/h)\int(y''/\kappa)^2dx$, and this keeps it fixed.
\item Repeat the inversion with a neighbouring $\kappa$. If a feature changes by more than its noise error, that error alone understates its uncertainty. A small change is no proof of a small bias, since neighbouring settings can share most of it.
\end{enumerate}

\section{Worked example}

The parameters are round values in the regime of hydrogenated amorphous silicon at 300\,K. A Gaussian of $10^{16}\,{\rm cm^{-3}}$ defects lies 1.10\,eV deep with width 0.10\,eV. The valence tail has slope 45\,meV and reaches $2\times10^{21}\,{\rm cm^{-3}eV^{-1}}$ at 1.80\,eV. The Fermi level is at 0.75\,eV, and $C=2\times10^{-16}\,{\rm cm^2eV^{1/2}}$ is a chosen scale. There are $M=36$ data from 0.80 to 1.50\,eV and 41 nodes from 0.70\,eV, both 0.02\,eV apart.

At 1.20\,eV, $\alpha=0.478\,{\rm cm^{-1}}$ and $F=1.20\times0.478=0.574\,{\rm eV\,cm^{-1}}$. In direct inversion, 2\,\% noise in this one datum gives an error
\begin{equation}
\frac{0.02\times0.574}{\frac23(2\times10^{-16})(0.02)^{3/2}}\simeq3.0\times10^{16}\,{\rm cm^{-3}eV^{-1}},
\end{equation}
already more than $D=2.74\times10^{16}$ in the same unit. With the other data included the standard deviation is 228\,\% of $D$, and 685\,\% when $h$ is halved. The regularized result has a root-mean-square error of 4.9\,\%.

For each noise level, 40 spectra were inverted, with $\kappa$ raised from 20 to at most 640\,eV$^{-2}$ in factors of $\sqrt2$:
\begin{center}
\begin{tabular}{rrrr}
noise & median $\kappa$ & rms error & scatter of\\
(\%) & (eV$^{-2}$) & of $\ln D$ & density (\%)\\
0.5 & 57 & 0.037 & 0.3\\
1 & 80 & 0.061 & 0.5\\
2 & 80 & 0.089 & 0.9\\
5 & 113 & 0.144 & 2.3\\
10 & 113 & 0.217 & 3.1
\end{tabular}
\end{center}
The error of $\ln D$ is taken over 0.90--1.40\,eV. The density is the integral over 0.80--1.25\,eV, and its scatter is relative to the mean. With 40 spectra per level the scatters are uncertain by 10--20\,\% of their values. Twenty times more noise raises the error of $\ln D$ about sixfold. The chosen $\kappa$ rises with noise, which looks like weaker smoothing. The relevant ratio $r/\kappa$, however, grows from $0.005/57\simeq9\times10^{-5}$ to $0.10/113\simeq9\times10^{-4}\,{\rm eV^2}$, so the smoothing does become stronger.

The true window density is $9.76\times10^{15}\,{\rm cm^{-3}}$, or $9.76\times10^{21}\,{\rm m^{-3}}$; the mean recovered values agree within 1\,\% at every noise level (at 10\,\% noise the mean of 40 spectra is itself uncertain by 0.5\,\%). About $0.045\times2\times10^{21}e^{-0.55/0.045}\simeq4\times10^{14}\,{\rm cm^{-3}}$ of it is valence tail. The integral is more robust than $D$ because Eq.~(\ref{cumulative}) differentiates $F$ once and then half-integrates: a net order of $1/2$, against $3/2$ for $D$.

At 2\,\% noise the density at 1.24\,eV, the node nearest the true minimum, is recovered as $2.69\times10^{16}$ instead of $2.29\times10^{16}\,{\rm cm^{-3}eV^{-1}}$. This excess of 18\,\%, uncertain by one to two percentage points with 40 spectra, exceeds the scatter of about 8\,\%. Equation~(\ref{resolution}), with the values at 1.20\,eV and $\kappa=80\,{\rm eV^{-2}}$, gives $q\simeq20\,{\rm eV^{-1}}$ and a wavelength of 0.32\,eV; the full linearized problem puts half survival there at $q\simeq23\,{\rm eV^{-1}}$, or 0.28\,eV. Peak and minimum are 0.14\,eV apart, half a wavelength of 0.28\,eV, so substantial filling of the minimum is expected. A fall of $D$ somewhere between 1.10 and 1.30\,eV was still seen in every spectrum up to 5\,\% noise and in 92\,\% of them at 10\,\%. This concerns only the presence of a dip, not its depth; how often noise would produce a false dip was not tested.

With $\kappa$ held at 80\,eV$^{-2}$, the covariance formula predicts a standard deviation of 0.0206 for $\ln D$ at the peak; 300 noisy inversions gave 0.0210. When $\kappa$ is chosen anew for each spectrum the scatter is 0.032. The covariance formula holds $\kappa$ fixed and so leaves out the effect of choosing it from the same noisy data.

\section{When the band model is wrong}

The following shifts of the window density use noise-free spectra with $r=0.02$ and $\kappa=80\,{\rm eV^{-2}}$ fixed. The first three spectra are rescaled to equal the ideal one at 1.50\,eV. This amounts to fixing $C$ so that the ideal model with the true $D$ reproduces the absorption at that energy; it is not the same as scaling a relative spectrum to the film's own measured absorption with $C$ known independently. The shifts depend strongly on the matching energy: the three values below become $-11$, $-11$ and $-1\,\%$ for matching at 1.40\,eV, and $+4$, $-1$ and $+2\,\%$ at 1.30\,eV.

\emph{Constant dipole element: $-22\,\%$.} The inversion receives $F(E/1.5)^2$, with $E$ in eV. For a narrow level at $x_0$, put $s=E-x_0$ and expand $E^2\sqrt s=x_0^2s^{1/2}+2x_0s^{3/2}+s^{5/2}$. Since $\int_0^s\sqrt{s-u}\,du=\frac23s^{3/2}$ and $\int_0^su\sqrt{s-u}\,du=\frac4{15}s^{5/2}$, the inversion returns the level with weight $x_0^2$ plus a spurious density $3x_0+\frac{15}4u$ at distance $u$ above $x_0$ in depth. Up to 1.25\,eV, with $x_0=1.10$, the total is
\begin{equation}
\frac{1.10^2+3(1.10)(0.15)+\frac{15}{8}(0.15)^2}{1.5^2}\simeq0.78,
\end{equation}
in accord with the computed shift. The wrong power of $E$ both weakens the defect peak and creates states beyond it.

\emph{Conduction-band tail of 25\,meV: $-25\,\%$.} Final states at an energy $s$ below the edge are reached from initial states deeper by $s$. In the valence tail these are more numerous by $e^{s/E_0}$, so the tail signal, which dominates at 1.50\,eV, is enhanced more than the defect signal. Matching there scales the defects down; without matching the shift is only $+2\,\%$.

\emph{Nonparabolic band: $+10\,\%$,} for $g\propto\sqrt{\varepsilon(1+\beta\varepsilon)}\,(1+2\beta\varepsilon)$ with $\beta=0.5\,{\rm eV^{-1}}$. The faster growth of final states is read as additional initial states ($+31\,\%$ without matching); this outweighs the reduction from matching.

Interference fringes of a 1000\,nm film of refractive index 3.5 have a period of 0.177\,eV. On glass they make the weak absorptance vary between about 0.6 and 1.6 of its mean; left in the data, they shift the window density by up to 14\,\% and $D$ at a single depth by more than a factor of two, so they must be removed first. A residue of 3\,\% moves the window density by at most 0.6\,\% over eight trial phases and $\ln D$ by up to 0.07. Thermal occupation leaves 0.09\,\% of the defects empty.

Good hydrogenated amorphous silicon has, roughly, a gap of 1.7--1.8\,eV, a valence-tail slope near 50\,meV and $10^{15}$--$10^{16}$ defects per cm$^3$, so the defect density used here is at the upper end. Real films do not have a sharp parabolic edge, and a constant dipole element is usually taken to describe them better than the constant momentum element used here. If their conduction-band tail is near 25\,meV, its electrons reach the photocurrent and $C$ is fixed at 1.50\,eV as above, the resulting error of about a quarter far exceeds the 1\,\% scatter from 2\,\% noise; with $C$ correct for the extended band, the same tail shifts the density by only 2\,\%. Lattice relaxation after excitation and photocurrent carried by holes also lie outside the model and have not been sized. In the cases tried here, the way $C$ is fixed, the final states, the matrix element and uncorrected fringes can each move the window density by 10\,\% or more, far beyond the scatter from 2\,\% noise; how large these errors are for a given film depends on its calibration.

\section*{Computed results}
\begin{verbatim}
C = 2.0e-16 cm^2 eV^0.5; kT = 0.02585 eV at 300 K; Fermi depth 0.75 eV
defects: 1.0e+16 cm^-3, depth 1.10 eV, width 0.10 eV
tail: 2.0e+21 cm^-3 eV^-1 at 1.80 eV, slope 0.045 eV
data: 36 points, 0.80 to 1.50 eV; nodes: 41 from 0.70 eV
alpha(0.80 eV) = 2.9744e-04 cm^-1
alpha(1.00 eV) = 6.5189e-02 cm^-1
alpha(1.20 eV) = 4.7833e-01 cm^-1
alpha(1.40 eV) = 1.1022e+00 cm^-1
alpha(1.50 eV) = 3.7063e+00 cm^-1
exact Abel inverse, largest relative error = 4.1e-05
tail relation, computed/formula = 1.00000000
direct inversion, 2 % noise, D(1.20 eV): sd = 228 % (h = 0.02 eV)
direct inversion, 2 % noise, D(1.20 eV): sd = 685 % (h = 0.01 eV)
direct inversion: noise grows as h^-1.511
straight-line collocation: zero z0 = -0.48122, growth per step = 2.07806
regularized, 2 % noise, D(1.20 eV): rms error = 4.9 %
clean data (r = 0.001, kappa = 320 eV^-2): largest error of D, 0.90-1.40 eV = 1.09 %
true occupied density, 0.80-1.25 eV = 9.7569e+15 cm^-3
noise study, 40 spectra per level; kappa from 20 to 640 eV^-2
noise %, median kappa eV^-2, rms error ln D, mean density cm^-3, sd cm^-3, dip seen %
  0.5    56.6   0.0368  9.7372e+15   2.57e+13   100
  1.0    80.0   0.0606  9.7246e+15   4.95e+13   100
  2.0    80.0   0.0892  9.7563e+15   9.17e+13   100
  5.0   113.1   0.1440  9.7253e+15   2.19e+14   100
 10.0   113.1   0.2169  9.7491e+15   3.03e+14    92
2 % noise: depth eV, true D, geometric mean of recovered D (cm^-3 eV^-1), sd of ln D
0.90 5.387e+15 5.433e+15 0.015
1.00 2.423e+16 2.448e+16 0.016
1.10 4.025e+16 3.922e+16 0.032
1.20 2.744e+16 2.788e+16 0.047
1.24 2.285e+16 2.694e+16 0.076
1.30 3.529e+16 4.018e+16 0.071
1.40 2.763e+17 2.599e+17 0.039
sd of ln D(1.10 eV), 2 % noise, kappa = 80.0 eV^-2: linear 0.0206, repeated 0.0210
noise-free window density at this kappa = 9.7297e+15 cm^-3
change of the recovered window density if the real system has:
  constant dipole element: -22.1 %
  conduction-band tail of 25 meV: -25.4 %
  nonparabolic band, 0.5 eV^-1: +9.7 %
  3 % fringes, index 3.5, film 1000 nm, period 0.177 eV: -0.6 to +0.5 %
defects left empty at 300 K = 0.086 %
\end{verbatim}
